Missing oxygen in an amorphous oxide need not mean countable vacancies

An amorphous oxide semiconductor is sputtered with too little oxygen in the chamber. The film conducts, and annealing it in oxygen makes it conduct less. Suppose its composition shows 10²⁰ oxygen atoms per cm³ fewer than the stoichiometric formula requires. What does the film contain in place of those atoms?

**The belief and its appeal**

The ready answer is 10²⁰ oxygen vacancies per cm³, each an empty site able to release two electrons. In a crystal whose lattice stays intact, the first half of this answer is sound. The lattice supplies a list of oxygen sites, and if there are no interstitials the number of empty ones is

N_V = N_sites − N_O.

An amorphous film has a composition, so N_O is known, but it has no list of sites. The stoichiometric formula says how many oxygen atoms would balance the cation charges. It does not say that the network has kept a place for each of them.

**What composition does fix**

Let N_M cations have valence z, and let each oxygen take up two electrons. If N_def oxygen atoms are missing, then N_O = zN_M/2 − N_def. The electrons not taken up by oxygen number

zN_M − 2N_O = 2N_def.

A second rule comes from counting each cation-oxygen bond once from either end. With c the number of such bonds at an atom,

Σ c_M (over cations) = Σ c_O (over oxygens).

Neither rule contains a number of empty sites. Four networks of identical composition show that this freedom is real.

Take corner-sharing MO₆ octahedra on a cubic grid of edge a. Cations sit at (0,0,k), and oxygens at (½,0,k), (0,½,k) and (0,0,k+½), in units of a. The M-O distance is 1/2 and the nearest O-O distance is 1/√2 = 0.707. Keep three layers and remove the oxygen above the topmost cation. Each column is now M₃O₈, and for z = 6 it has 18 − 16 = 2 surplus electrons. The next block can be placed in four ways, given here by the position of its lowest cation relative to the topmost cation below.

1. Rigid, (0,0,1). The midpoint between the two cations is 1/2 from each and 0.707 from the nearest oxygens. It is a regular, empty oxygen site.

2. Closed, (0,0,0.707). The two cations face each other with no oxygen between them. For a = 0.38 nm they are 0.269 nm apart, a metal-metal contact.

3. Staggered, (½,½,0.707). The two cations have five oxygen neighbours each, but they are a full edge a apart and form no such contact.

4. Sheared, (½,0,½). An oxygen of each block completes the octahedron of the other. All cations are sixfold again, and two of the eight oxygens have three cation neighbours.

Why is there no empty site in cases 2 and 3? The oxygens of both facing planes lie on vertical lines through (½,0) and (0,½). No point is farther than 1/2 sideways from such a line, and no point in the gap is farther than 0.707/2 = 0.354 in height from one of the planes. Some oxygen is therefore within

√(0.5² + 0.354²) = 0.61

of every point in the gap, where a regular site needs 0.707. A grid search for a point 1/2 from the nearest cation and at least 0.707 from every oxygen, allowing both distances to deviate by 10%, finds one site per column in case 1 and none in the others. The cube centres inside each block are also 0.707 from their nearest oxygens, but they are too far from any cation to count as oxygen sites.

The bond rule holds throughout. In cases 1 to 3 the cations give 5 + 5 + 6 = 16 and the oxygens 8·2 = 16. In case 4 the cations give 18 and the oxygens 6·2 + 2·3 = 18. The volumes per column are 3.00, 2.71, 2.71 and 2.50 a³, so density carries information that composition lacks.

These networks are ordered so that they can be checked by hand. They prove what is possible at a given composition; they do not say which arrangement has the lowest energy.

**Why a gap closes, or stays open**

A minimal model shows what can decide between an open gap and a bond. Let each missing oxygen leave one pair of cations. Let u be the shortening of their separation, measured from its value when the pair holds no surplus electrons. The surroundings resist with energy Ku²/2. An electron hops between the cations with amplitude t = t₀ exp(u/λ), and two electrons on one cation repel with energy U.

One electron gains B₁ = t by occupying the bonding orbital. For two electrons with opposite spins, the lowest state mixes a covalent singlet, with one electron on each cation, and an ionic one, with both on the same cation. Their energies are 0 and U. Each of the two terms of the covalent state connects to each of the two ionic terms with amplitude of size t, and normalization contributes (1/√2)², so the coupling has size 4t/2 = 2t. The eigenvalues obey

E(E − U) − 4t² = 0,

and the lower root gives the gain

B₂ = −E = √(U²/4 + 4t²) − U/2.

The gap relaxes until the elastic force equals the electronic pull, Ku = dB/du. Since dt/du = t/λ,

dB₂/du = 4t²/[λ√(U²/4 + 4t²)].

The stiffness for which a two-electron pair relaxes to a given u is therefore

K₂(u) = 4t²/[λu√(U²/4 + 4t²)],

and for one electron K₁(u) = t/(λu).

The slope of the total energy is u[K − K₂(u)]. K₂ is very large at small u, and its logarithmic slope is

d ln K₂/du = −1/u + (1/λ)[1 + (U²/4)/(U²/4 + 4t²)].

I take t₀ = 0.6 eV, U = 1 eV and λ = 0.12 nm, and let the ion cores touch at u = 0.07 nm. The bracket is then at most 1 + 0.25/1.69 = 1.15, so K₂ falls for all u below 0.12/1.15 = 0.10 nm, which covers the allowed range. The energy thus first decreases with u and, if K is large enough, turns upward once. Each site has one relaxed gap. Sites softer than K₂(0.07 nm) = 249 eV/nm² close to contact.

For K = 300 eV/nm² the shortening is 0.0478 nm. There t = 0.6 exp(0.398) = 0.894 eV and B₂ = 1.356 eV, against 0.800 eV without relaxation. The elastic cost is ½·300·0.0478² = 0.343 eV, which leaves a net relaxation energy

G = 1.356 − 0.343 − 0.800 = 0.213 eV.

**Counting becomes a convention**

Suppose an observer calls a gap "open" if u is below a cutoff u_c. For neutral pairs, which hold both electrons, this means K > K₂(u_c). If disorder makes ln K normally distributed with median ln K_med and width σ, the open fraction is

P = ½ erfc{ln[K₂(u_c)/K_med]/(σ√2)}.

Take K_med = 300 eV/nm² and σ = 0.4, the "medium" film. Moving the cutoff from 0.02 to 0.05 nm raises P from 0.06 to 0.53. At a deficit of 10²⁰ cm⁻³, the same film contains 6×10¹⁸ or 5×10¹⁹ "vacancies" per cm³, depending on the definition.

In a "stiff" film with K_med = 1500 eV/nm² and σ = 0.1, all pairs count as open at every cutoff in this range. There the vacancy count is a property of the film. What matters is whether the spread of gaps straddles the cutoff: disorder alone does not ruin the count if all sites are stiff enough.

**The electrons do not follow the count**

Let the cation level lie Δ = 0.4 eV above the conduction-band edge. A pair with N electrons has energy

E_N = NΔ − B_N + Ku²/2, with E₀ = 0,

each at its own relaxed gap. At Fermi level μ, measured from the band edge, the statistical weights are 1, 2exp[−(E₁ − μ)/kT] and exp[−(E₂ − 2μ)/kT]; the factor 2 counts the spin of a single electron. A pair that has lost electrons carries charge +(2 − N)e. With no other donors or acceptors, neutrality requires

n(μ) = D⟨2 − N⟩,

where D is the deficit density and n(μ) the electron density of the band. The value n = 2D needs every pair to be empty.

Consider the limit of very stiff surroundings. The first electron lies at E₁ = 0.4 − 0.6 = −0.2 eV, below the band edge, and is held. The second costs E₂ − E₁ = (0.8 − 0.8) + 0.2 = 0.2 eV, so it enters the band until μ has risen close to that level. For the site with K = 300 eV/nm², relaxation lowers the cost of the second electron. With one electron the shortening is 0.0196 nm and the net gain 0.707 − 0.058 = 0.649 eV, so

E₂ − E₁ = 0.4 − (1.356 − 0.343) + 0.649 ≈ 0.04 eV.

A softer site holds its second electron more firmly because two electrons pull the gap shut more strongly than one. This trend ends at sites so soft that a single electron already closes the gap to contact.

Now compare three films at 300 K with the same D = 10²⁰ cm⁻³, about 0.2% of the oxygen, and a band mass of 0.34 electron masses. Only the stiffness distribution differs; the soft film has K_med = 150 eV/nm² and σ = 0.4.

- Soft: n = 7×10¹⁸ cm⁻³, or 0.04 of 2D.
- Medium: n = 3.0×10¹⁹ cm⁻³, or 0.15 of 2D.
- Stiff: n = 6.8×10¹⁹ cm⁻³, or 0.34 of 2D.

The medium value can be followed by hand. There 30% of the pairs hold one electron, 70% hold two, and practically none is empty, so n = 0.30 D. The Fermi level is μ = 0.099 eV. With ħ²/2m = 0.0381/0.34 = 0.112 eV nm², the zero-temperature band formula gives

n = (1/3π²)(0.099/0.112)^(3/2) ≈ 0.028 nm⁻³ = 2.8×10¹⁹ cm⁻³,

and the full Fermi-Dirac integral at 300 K gives 3.0×10¹⁹ cm⁻³.

With these parameters the same deficit yields carrier densities that differ by nearly a factor of ten. Even the stiff film, where every gap is open and countable, releases about a third of 2D. These numbers depend on Δ and D. At Δ = 0.8 eV the stiff and soft films differ by a factor of only 1.5, and at Δ = 1.2 eV all three release more than 0.9 of 2D. At Δ = 0.4 eV and D = 10¹⁷ cm⁻³ the factor is about 3. The belief can thus fail twice: the deficit does not fix the number of empty sites, and the number of empty sites gives the number of carriers only if the pair levels lie well above the Fermi level.

Charge also changes the count. In the medium film at equilibrium, the open fraction runs from 0.30 to 0.53 over the same cutoffs, not from 0.06, because pairs with one electron close less. In the soft film it stays between 0.04 and 0.08: few gaps are open by any of these definitions.

**Oxygen exchange**

Relaxation also alters how firmly the film resists reoxidation. Let x be the probability that an oxygen is missing at one site, p the oxygen pressure relative to a reference, and F the free energy of making the unrelaxed neutral deficit at that reference. Removing one atom produces half an O₂ molecule, so for independent sites whose cation pairs keep both electrons

x/(1 − x) = p^(−1/2) exp[−(F − G)/kT].

Setting x = 1/2 gives p = exp[−2(F − G)/kT]. Compared with a rigid site, the pressure for half filling is larger by exp(2G/kT). At 600 K, kT = 0.0517 eV, and G = 0.213 eV gives a factor of about 4×10³.

If pairs can also lose an electron to the band, the weight of a missing oxygen is multiplied by about 1 + 2exp[(E₂ − E₁ − μ)/kT]. This favours the rigid site, where E₂ − E₁ is 0.2 eV instead of 0.04 eV. At μ = 0.10 eV the pressure factor then falls to about 40. Since G depends on K, a disordered film has a spread of reduction energies. This is an equilibrium statement and gives no rate of oxygen uptake.

**How far the numbers can be trusted**

The parameters are rough values meant for the regime of amorphous In-Ga-Zn oxide, not a fit to a sample. Carrier densities of 10¹⁹ to 10²⁰ cm⁻³ belong to strongly conducting films of this kind; transistor channels usually have far fewer carriers. At 40 nm thickness the medium film has 1.2×10¹⁴ electrons per cm². A gate oxide of relative permittivity 4 at a field of 5 MV/cm controls only about 10¹³ per cm², so such a film could not be switched off.

Real films break several assumptions. An oxygen there often has more than two cation neighbours, and the network can rearrange as in the staggered and sheared cases, which the pair model leaves out. Hydrogen can add electrons that have nothing to do with the oxygen deficit. The level of the second electron can lie inside the conduction band, where mixing with band states broadens it; the model treats it as sharp. With the chosen parameters E₂ − 2E₁ stays positive, at least about 0.1 eV, so singly occupied pairs are stable and supply the carriers, and the second electron is never bound more than 0.23 eV below the band edge. Calculations for oxygen vacancies in oxides such as ZnO instead find deep levels and relaxation strong enough to make the singly charged state unstable; these parameters do not describe that case. Charged deficits shift each other's levels. For one charge e at the typical spacing D^(−1/3) = 2.2 nm and a relative permittivity of 10, the shift is about 0.07 eV; closer pairs shift each other more, and band electrons screen the effect. Applied to Δ as a uniform shift, this moves n in the medium film between 1.8×10¹⁹ and 4.4×10¹⁹ cm⁻³. Thermal motion of the gap and excited pair states change it by only about 2%. With the chosen parameters, the uniform level shift and the thermal motion each change the carrier density of the medium film by less than a factor of two and leave it well below 2×10²⁰ cm⁻³. Network rearrangement, level broadening and hydrogen are not part of this estimate. Hydrogen donors as numerous as the missing oxygen atoms would change the carrier density more, and so can a different choice of the rough parameters, such as a lower or a much higher Δ. The remaining values are in the numerical output.

The vacancy picture keeps its place where a reference structure exists and stays intact, or where the surroundings are stiff enough to hold the gaps open. Elsewhere, "oxygen deficit" names what composition measures, and the local structure has to be established separately, for instance from density, coordination numbers and metal-metal distances. Averages of this kind help only when the deficit is large. At 10²⁰ cm⁻³, closing every gap as in case 2 would raise the density by less than 0.2%, so a small deficit calls for a method that responds to the defects themselves.

Computed results

```
Networks: M3O8 per column, a = 0.38 nm
Surplus electrons per column (M6+): 2
name: empty O sites, unbridged M-M, fivefold M, mean cM, mean cO, V/a^3
 rigid: 1, 0, 2, 5.333, 2.000, 3.000
 closed: 0, 1, 2, 5.333, 2.000, 2.707
 staggered: 0, 0, 2, 5.333, 2.000, 2.707
 sheared: 0, 0, 0, 6.000, 2.250, 2.500
Unbridged M-M distance (closed): 0.269 nm
t0, U, Delta = 0.6, 1.0, 0.4 eV; lam, u_max = 0.12, 0.07 nm
Deficit D = 1.00e+20 cm^-3; O density 5.0e+22 cm^-3
Deficit / remaining oxygen = 0.20 %
Electrons if all released, 2D = 2.00e+20 cm^-3
T = 300 K, kT = 0.0259 eV, band mass = 0.34 m_e
Median site K = 300 eV/nm^2 = 48.1 N/m
 shortening with 1, 2 electrons: 0.0196, 0.0478 nm
 pair gain B2 unrelaxed, at relaxed gap: 0.800, 1.356 eV
 elastic cost 0.343 eV, net relaxation 0.213 eV
Stiffness below which pair closes to contact: 249 eV/nm^2
Cutoff (nm), K(cutoff) (eV/nm^2), neutral open fraction medium, stiff
 0.02, 557, 0.061, 1.000
 0.03, 407, 0.223, 1.000
 0.04, 334, 0.393, 1.000
 0.05, 293, 0.525, 1.000
Film soft: K median 150 eV/nm^2, sigma 0.4
 mu = 0.0220 eV, n = 7.10e+18 cm^-3, n/2D = 0.035
 pairs with 0, 1, 2 electrons: 0.000, 0.071, 0.929
 open fraction at the four cutoffs: 0.040, 0.070, 0.072, 0.076
 n with gap motion and excited levels = 7.55e+18 cm^-3
Film medium: K median 300 eV/nm^2, sigma 0.4
 mu = 0.0986 eV, n = 3.04e+19 cm^-3, n/2D = 0.152
 pairs with 0, 1, 2 electrons: 0.000, 0.304, 0.696
 open fraction at the four cutoffs: 0.299, 0.345, 0.430, 0.533
 n with gap motion and excited levels = 2.99e+19 cm^-3
Film stiff: K median 1500 eV/nm^2, sigma 0.1
 mu = 0.1762 eV, n = 6.84e+19 cm^-3, n/2D = 0.342
 pairs with 0, 1, 2 electrons: 0.000, 0.684, 0.316
 open fraction at the four cutoffs: 1.000, 1.000, 1.000, 1.000
 n with gap motion and excited levels = 6.82e+19 cm^-3
Medium film, 40 nm: sheet density 1.22e+14 cm^-2
Exchange at 600 K: half-filling pressure ratio relaxed/rigid 3.80e+03
 same with thermal gap motion: 5.26e+03 (free-energy gain 0.222 eV)
Mean deficit spacing 2.15 nm; Coulomb shift 0.067 eV (eps_r = 10)
 medium n for Delta -/+ this shift: 1.79e+19, 4.41e+19 cm^-3
Gap spread, bare K: zero-point 0.0050 nm (cation 115 u), thermal 0.0093 nm
Degeneracy mu/kT, medium film: 3.81
```
